# Skin and bulk etch rates of a nitride film from two removals: test program

```python
"""
Two-layer etch: recover skin and bulk rates from two removals after clearing.

Result under test:
    r_b = (d2 - d1)/(t2 - t1)
    t_c = t1 - (d1 - s)/r_b
    r_s = s/t_c
s   : known skin thickness (nm)
r_s : skin etch rate, r_b : bulk etch rate (nm/min)
t_c : time at which the skin clears (min)
d1, d2 : total removal, skin included (nm), at times t1 < t2 (min)

The independent side is an etch calculation that adds up the time spent in
thin slabs, dz/rate(z), and reads off the depth reached at a given time.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e, nano, minute, zero_Celsius


def recover(s, t1, d1, t2, d2):
    """Return bulk rate, clearing time and skin rate from the data."""
    bulk = (d2 - d1) / (t2 - t1)
    clear = t1 - (d1 - s) / bulk
    return bulk, clear, s / clear


SLAB = 5e-4                                   # nm
EDGES = np.arange(0, 240001) * SLAB           # depths from 0 to 120 nm
MIDDLES = EDGES[:-1] + SLAB / 2


def etch(times, rate_at_depth):
    """Depth removed at the given times for any depth-dependent rate."""
    arrival = np.concatenate(([0.0], np.cumsum(SLAB / rate_at_depth(MIDDLES))))
    assert np.max(times) < arrival[-1]
    return np.interp(times, arrival, EDGES)


def step_profile(s, skin, bulk):
    return lambda z: np.where(z < s, skin, bulk)


rng = np.random.default_rng(7)

# Random films, with slow and fast skins: inversion and data checks
worst = 0.0
for trial in range(60):
    s_r = rng.uniform(1.0, 3.0)
    bulk_r = rng.uniform(2.0, 6.0)
    ratio = rng.uniform(0.1, 0.8) if trial % 2 == 0 else rng.uniform(1.2, 2.0)
    skin_r = ratio * bulk_r
    clear_r = s_r / skin_r
    ta = clear_r * rng.uniform(1.1, 2.0)
    tb = ta + rng.uniform(5.0, 10.0)
    early = clear_r * rng.uniform(0.5, 0.95)
    d_early, da, db = etch([early, ta, tb], step_profile(s_r, skin_r, bulk_r))
    bulk_f, clear_f, skin_f = recover(s_r, ta, da, tb, db)
    worst = max(worst, abs(bulk_f / bulk_r - 1), abs(skin_f / skin_r - 1))
    assert d_early < s_r < da                 # removal tells if skin cleared
    assert (da / ta < db / tb) == (ratio < 1)  # trend tells if skin is slow
assert worst < 1e-3                           # limited by slab thickness

# Worked example
s, t1, d1, t2, d2 = 2.0, 10.0, 28.0, 20.0, 70.0
r_b, t_c, r_s = recover(s, t1, d1, t2, d2)
lag = s / r_s - s / r_b
film = step_profile(s, r_s, r_b)
d_2min, d_10, d_15, d_20 = etch([2.0, t1, 15.0, t2], film)
assert abs(d_10 - d1) < 0.01 and abs(d_20 - d2) < 0.01
assert abs(d_2min - r_s * 2.0) < 0.01
assert abs(d_15 - (s + r_b * (15.0 - t_c))) < 0.01
for t_test in (t1, 15.0, t2):                 # average rate with its lag
    assert abs(etch(t_test, film) / t_test - r_b * (1 - lag / t_test)) < 1e-3

# First measurement taken too early: the inversion must fail
bad_b, bad_c, bad_s = recover(s, 2.0, d_2min, t2, d_20)
assert d_2min < s and abs(bad_s / r_s - 1) > 0.2

# A different skin with the same lag gives the same cleared data
s_alt = 3.0
r_s_alt = s_alt / (lag + s_alt / r_b)
alt = etch([t1, t2], step_profile(s_alt, r_s_alt, r_b))
assert np.allclose(alt, [d1, d2], atol=0.01)
assert abs(r_s_alt / r_s - 1) > 0.2

# Sensitivities: formulas against central differences
dt = t2 - t1
slope_d1 = r_s * (t2 - t_c) / (t_c * r_b * dt)
slope_d2 = -r_s * (t1 - t_c) / (t_c * r_b * dt)
slope_s = (r_s / s) * (1 - r_s / r_b)
h = 1e-4
num_d1 = (recover(s, t1, d1 + h, t2, d2)[2]
          - recover(s, t1, d1 - h, t2, d2)[2]) / (2 * h)
num_d2 = (recover(s, t1, d1, t2, d2 + h)[2]
          - recover(s, t1, d1, t2, d2 - h)[2]) / (2 * h)
num_s = (recover(s + h, t1, d1, t2, d2)[2]
         - recover(s - h, t1, d1, t2, d2)[2]) / (2 * h)
assert np.allclose([slope_d1, slope_d2, slope_s], [num_d1, num_d2, num_s],
                   rtol=1e-6)

# Uncertainties: quadrature sum against random sampling
sig_d, sig_s = 0.3, 0.1
part_d1, part_d2 = abs(slope_d1) * sig_d, abs(slope_d2) * sig_d
part_s = abs(slope_s) * sig_s
sig_rs = np.sqrt(part_d1**2 + part_d2**2 + part_s**2)
sig_rb = np.sqrt(2) * sig_d / dt
n = 200000
sample_b, _, sample_s = recover(s + sig_s * rng.standard_normal(n),
                                t1, d1 + sig_d * rng.standard_normal(n),
                                t2, d2 + sig_d * rng.standard_normal(n))
assert abs(sample_b.std() / sig_rb - 1) < 0.02
assert abs(sample_s.std() / sig_rs - 1) < 0.03   # includes slight curvature

# Lateral skin variation: mean removal still gives the right skin rate
spots = np.linspace(1.5, 2.5, 11)
mean_d = np.mean([etch([t1, t2], step_profile(x, r_s, r_b)) for x in spots],
                 axis=0)
lat_b, _, lat_s = recover(spots.mean(), t1, mean_d[0], t2, mean_d[1])
assert spots.max() / r_s < t1
assert abs(lat_b / r_b - 1) < 1e-3 and abs(lat_s / r_s - 1) < 2e-3


def bias(first, second):
    """Percent errors of the recovered bulk and skin rates."""
    b, _, a = recover(s, t1, first, t2, second)
    return 100 * (b / r_b - 1), 100 * (a / r_s - 1)


# Neglected effects, each applied alone
T_bath, E_act, dT = 160.0 + zero_Celsius, 1.0, 1.0
speedup = np.exp(E_act * q_e / k_B * (1 / T_bath - 1 / (T_bath + dT)))
d2_hot = etch(t2, step_profile(s, speedup * r_s, speedup * r_b))
width = 1.0


def graded(z):
    fraction = np.clip((z - s + width / 2) / width, 0, 1)
    return r_s * (r_b / r_s) ** fraction


d_graded = etch([t1, t2], graded)
delay = 0.1
d_delay = etch([t1 - delay, t2 - delay], film)
d2_thick = etch(t2, step_profile(s + 0.1, r_s, r_b))
offset = -0.3
effects = {
    "2nd sample 1 K hotter": bias(d1, d2_hot),
    "graded boundary 1 nm": bias(*d_graded),
    "start delay 0.1 min": bias(*d_delay),
    "2nd skin 0.1 nm thicker": bias(d1, d2_thick),
    "reading offset -0.3 nm": bias(d1 + offset, d2 + offset),
}
largest = max(effects, key=lambda name: abs(effects[name][1]))
assert largest == "2nd sample 1 K hotter"
for name in ("graded boundary 1 nm", "start delay 0.1 min",
             "reading offset -0.3 nm"):
    assert abs(effects[name][0]) < 0.05       # bulk rate is untouched

print(f"skin thickness s = {s:.1f} nm")
print(f"removal d1 = {d1:.1f} nm at t1 = {t1:.1f} min")
print(f"removal d2 = {d2:.1f} nm at t2 = {t2:.1f} min")
print(f"extra removal d2-d1 = {d2 - d1:.1f} nm in {dt:.1f} min")
print(f"bulk rate r_b = {r_b:.3f} nm/min")
print(f"bulk removed by t1 = {d1 - s:.1f} nm")
print(f"time in bulk by t1 = {(d1 - s) / r_b:.3f} min")
print(f"clearing time t_c = {t_c:.3f} min")
print(f"skin rate r_s = {r_s:.4f} nm/min")
print(f"bulk rate in SI = {r_b * nano / minute:.3e} m/s")
print(f"skin rate in SI = {r_s * nano / minute:.3e} m/s")
print(f"rate ratio r_b/r_s = {r_b / r_s:.2f}")
print(f"lag L = {lag:.3f} min")
print(f"average rate d1/t1 = {d1 / t1:.2f} nm/min")
print(f"average rate d2/t2 = {d2 / t2:.2f} nm/min")
print(f"predicted removal at 2 min = {d_2min:.2f} nm")
print(f"predicted removal at 15 min = {d_15:.2f} nm")
print(f"too-early t1 = 2 min: false r_b = {bad_b:.3f} nm/min")
print(f"too-early t1 = 2 min: false r_s = {bad_s:.3f} nm/min")
print(f"same data, other skin: s = {s_alt:.1f} nm")
print(f"same data, other skin: r_s = {r_s_alt:.4f} nm/min")
print(f"input error of each removal = {sig_d:.1f} nm")
print(f"input error of skin thickness = {sig_s:.1f} nm")
print(f"slope dr_s/dd1 = {slope_d1:.4f} 1/min")
print(f"slope dr_s/dd2 = {slope_d2:.4f} 1/min")
print(f"slope dr_s/ds = {slope_s:.4f} 1/min")
print(f"r_s error from d1 = {part_d1:.4f} nm/min")
print(f"r_s error from d2 = {part_d2:.4f} nm/min")
print(f"r_s error from s = {part_s:.4f} nm/min")
print(f"total error of r_s = {sig_rs:.4f} nm/min")
print(f"total error of r_s = {100 * sig_rs / r_s:.1f} percent")
print(f"total error of r_b = {sig_rb:.4f} nm/min")
print(f"total error of r_b = {100 * sig_rb / r_b:.1f} percent")
print(f"bath temperature = {T_bath:.2f} K")
print(f"rough activation energy = {E_act:.1f} eV")
print(f"rate increase for 1 K = {100 * (speedup - 1):.2f} percent")
print(f"removal d2 if 1 K hotter = {d2_hot:.2f} nm")
print("bias of recovered rates, percent (bulk, skin):")
for name, (bias_b, bias_s) in effects.items():
    print(f"  {name}: {bias_b + 0.0:.1f}, {bias_s:.1f}")
print(f"worst random-film error = {worst:.1e} (relative)")
print("all assertions hold")
```

It prints:

```
skin thickness s = 2.0 nm
removal d1 = 28.0 nm at t1 = 10.0 min
removal d2 = 70.0 nm at t2 = 20.0 min
extra removal d2-d1 = 42.0 nm in 10.0 min
bulk rate r_b = 4.200 nm/min
bulk removed by t1 = 26.0 nm
time in bulk by t1 = 6.190 min
clearing time t_c = 3.810 min
skin rate r_s = 0.5250 nm/min
bulk rate in SI = 7.000e-11 m/s
skin rate in SI = 8.750e-12 m/s
rate ratio r_b/r_s = 8.00
lag L = 3.333 min
average rate d1/t1 = 2.80 nm/min
average rate d2/t2 = 3.50 nm/min
predicted removal at 2 min = 1.05 nm
predicted removal at 15 min = 49.00 nm
too-early t1 = 2 min: false r_b = 3.831 nm/min
too-early t1 = 2 min: false r_s = 0.890 nm/min
same data, other skin: s = 3.0 nm
same data, other skin: r_s = 0.7412 nm/min
input error of each removal = 0.3 nm
input error of skin thickness = 0.1 nm
slope dr_s/dd1 = 0.0531 1/min
slope dr_s/dd2 = -0.0203 1/min
slope dr_s/ds = 0.2297 1/min
r_s error from d1 = 0.0159 nm/min
r_s error from d2 = 0.0061 nm/min
r_s error from s = 0.0230 nm/min
total error of r_s = 0.0286 nm/min
total error of r_s = 5.5 percent
total error of r_b = 0.0424 nm/min
total error of r_b = 1.0 percent
bath temperature = 433.15 K
rough activation energy = 1.0 eV
rate increase for 1 K = 6.37 percent
removal d2 if 1 K hotter = 75.35 nm
bias of recovered rates, percent (bulk, skin):
  2nd sample 1 K hotter: 12.7, -15.5
  graded boundary 1 nm: -0.0, 7.6
  start delay 0.1 min: -0.0, -2.6
  2nd skin 0.1 nm thicker: -1.7, 2.8
  reading offset -0.3 nm: 0.0, -1.8
worst random-film error = 1.7e-04 (relative)
all assertions hold
```
